# How can a flash cell lose threshold voltage if no electron leaves the floating gate?

Take a floating-gate cell that has been programmed with electrons. Its interpoly oxide, between the control gate and the floating gate, is 20 nm thick and contains 10¹¹ sodium ions per cm², all initially on the control-gate side. Suppose that the insulators pass no electrons and that the ions cannot leave the oxide.

Then neither the floating-gate charge nor the total ionic charge changes during storage. Why should the threshold fall? How large is the loss, does it depend on the tunnel oxide, and what makes it stop?

---

## Answer

The threshold depends on where the ionic charge sits as well as on how much of it there is. Moving a positive charge $Q_i$ per area across the whole interpoly dielectric lowers the control-gate threshold by $Q_i/C_i$, where $C_i$ is the capacitance of that dielectric per area. Steps 1 to 3 derive this from electrostatics. Steps 4 to 6 find the conditions under which the ions make the whole crossing.

### Premises and conventions

1. The interpoly dielectric is a planar slab of thickness $d$ and uniform permittivity $\varepsilon$, without edge fields. The control gate is at $x=0$ and the floating gate at $x=d$. A positive field $E$ points toward the floating gate, and $C_i=\varepsilon/d$.
2. Both gates are ideal conductors, at potentials $V_G$ (control) and $V_F$ (floating) measured from the transistor body. Work-function differences are set to zero. All charges and capacitances are taken per unit area of the interpoly dielectric.
3. The floating gate carries a fixed net charge $Q_F$, which is negative in the programmed cell.
4. Each ion carries the elementary charge $q>0$. The ions form a continuous, laterally uniform density $\rho(x,t)\ge 0$. They neither leave the slab nor become neutralised, and the slab contains no other charge.
5. The transistor is n-channel and responds to the floating gate through $V_F$. At fixed source, drain and body voltages, the charge on the floating-gate surface facing the transistor is a function $Q_t(V_F)$. Threshold is reached at a fixed value $V_F=V_*$, where $Q_t=Q_*$.
6. A threshold reading is too short for the ions to move.

Define the total ionic charge and its centroid, expressed as a fraction of the thickness:

$$Q_i=\int_0^d\rho\,dx,\qquad u=\frac{1}{Q_i d}\int_0^d x\,\rho\,dx .$$

By premise 4, $Q_i$ is constant and $0\le u\le 1$. The value $u=0$ puts all ions at the control gate, and $u=1$ puts them all at the floating gate.

### 1. The field in the dielectric

Gauss's law, $\varepsilon\,\partial E/\partial x=\rho$, integrates to

$$E(x)=E(0)+\frac1\varepsilon\int_0^x\rho(x')\,dx' . \tag{1}$$

Here $E(0)$ and $E(d)$ denote the fields at the conductor surfaces, so that every ion lies between them. A second integration gives the voltage across the slab. On exchanging the order of integration, the charge at $x'$ contributes over the length $d-x'$:

$$V_G-V_F=E(0)\,d+\frac1\varepsilon\int_0^d(d-x')\,\rho(x')\,dx'=E(0)\,d+\frac{Q_i d}{\varepsilon}(1-u).$$

Solve this for $E(0)$, and use $\varepsilon E(d)=\varepsilon E(0)+Q_i$ from (1):

$$\begin{aligned}\varepsilon E(0)&=C_i(V_G-V_F)-(1-u)\,Q_i,\\ \varepsilon E(d)&=C_i(V_G-V_F)+u\,Q_i .\end{aligned} \tag{2}$$

The surface charge is $+\varepsilon E(0)$ on the control gate and $-\varepsilon E(d)$ on the upper face of the floating gate. At fixed potentials the ions therefore induce $-(1-u)Q_i$ on the first and $-uQ_i$ on the second. The shape of the profile enters through the single number $u$.

### 2. Charge balance on the floating gate

The fixed charge $Q_F$ is shared between the two faces of the floating gate:

$$Q_F=-\varepsilon E(d)+Q_t(V_F).$$

Inserting (2) gives

$$Q_F+u\,Q_i=C_i(V_F-V_G)+Q_t(V_F). \tag{3}$$

The potentials thus respond to the combination $Q_F+uQ_i$. As the ions approach, a larger part of the stored electron charge is bound on the upper face as their image charge. Those electrons are still on the floating gate, but their field ends on the ions.

### 3. The threshold shift

At threshold, $V_F=V_*$ and $Q_t=Q_*$. The control-gate voltage $V_T$ that produces this state follows from (3):

$$V_T=V_*+\frac{Q_*}{C_i}-\frac{Q_F}{C_i}-u\,\frac{Q_i}{C_i}. \tag{4}$$

The first three terms are constant by premises 3 and 5. If the centroid moves from $u_0$ to $u$, the threshold changes by

$$\boxed{\;\Delta V_T=-\frac{Q_i}{C_i}\,(u-u_0)\;} \tag{5}$$

Since $u\le 1$, the loss cannot exceed $(1-u_0)Q_i/C_i$. For a complete crossing, from $u_0=0$ to $u=1$, it equals

$$V_i\equiv\frac{Q_i}{C_i}=\frac{qNd}{\varepsilon}, \tag{6}$$

where $N$ is the number of ions per area.

The tunnel oxide does not appear in (5). Both readings are taken with the same $V_*$ and $Q_*$, so everything below the floating gate cancels in their difference. Equation (4) also shows that a complete crossing changes the threshold as much as the removal of $N$ electrons per area would.

### 4. The field that drives the ions

To follow the motion between readings, add the premise that the transistor side acts as a constant capacitance to grounded terminals, $Q_t=C_tV_F$. Define the coupling ratio and the threshold shift due to the stored electrons:

$$\kappa=\frac{C_i}{C_i+C_t},\qquad V_P=-\frac{Q_F}{C_i}>0 .$$

Equation (3) then gives

$$V_F=\kappa\,(V_G-V_P+uV_i).$$

With the abbreviation $W=(1-\kappa)V_G+\kappa V_P$, the voltage across the slab is $V_G-V_F=W-\kappa uV_i$. Substitution into (2) yields

$$\begin{aligned}E(0)\,d&=W-V_i+(1-\kappa)\,uV_i,\\ E(d)\,d&=W+(1-\kappa)\,uV_i .\end{aligned} \tag{7}$$

Because $\rho\ge0$, equation (1) makes $E$ a non-decreasing function of $x$, so it lies between these two surface values. Using $0\le u\le1$ as well,

$$W-V_i\;\le\;E(x)\,d\;\le\;W+(1-\kappa)V_i \tag{8}$$

at every position and for every ion profile. The ions' own field is included in these bounds.

If $W>V_i$, the field points toward the floating gate throughout the slab, however far the transfer has gone. For storage with the control gate grounded, this sufficient condition reads

$$\kappa V_P>V_i . \tag{9}$$

The stored electrons themselves then supply the field that draws the ions across.

### 5. Saturation

Let the ions drift with a constant mobility $\mu$ and diffuse with the coefficient $\mu\phi$ given by the Einstein relation for a dilute species, where $\phi=k_BT/q$ at a uniform temperature $T$. Their current density and continuity equation are

$$J=\mu\left(\rho E-\phi\,\frac{\partial\rho}{\partial x}\right),\qquad \frac{\partial\rho}{\partial t}=-\frac{\partial J}{\partial x}, \tag{10}$$

with $J=0$ at both gates by premise 4.

First take the drift limit, $\phi\to0$ at fixed $\mu$, with $W>V_i$. By (8), each ion still in transit has a speed of at least $\mu(W-V_i)/d$. It has at most the distance $d$ to cover, so all ions have arrived by the time

$$t_{\max}=\frac{d^2}{\mu\,(W-V_i)} .$$

From then on $u=1$, and (5) gives no further change. **The loss saturates because all ions have moved.** For $u_0=0$ the saturated loss is $V_i$, independent of the mobility and, as long as $W>V_i$, of the programmed level.

The condition on the field matters. With $u=1$ and $V_G=0$, equation (7) gives the field $\kappa(V_P-V_i)/d$ in the ion-free interior. If $V_P<V_i$, this field points toward the control gate and carries back an ion that leaves the accumulated layer.

The loss is also reversible. The upper bound in (8) is negative when

$$V_G<-V_i-\frac{\kappa}{1-\kappa}\,V_P . \tag{11}$$

In the drift limit such a bias returns every ion to the control gate. By (4), the original threshold is then restored with $Q_F$ unchanged.

### 6. The stationary state at finite temperature

Diffusion spreads the accumulated layer and keeps $u$ below 1. In a stationary state, (10) makes $J$ independent of $x$, and the boundary condition makes it zero. Hence

$$\frac{d\rho}{dx}=\frac{\rho E}{\phi}. \tag{12}$$

For $W>V_i$, write (8) as $a\le Ed/\phi\le b$, with the positive numbers

$$a=\frac{W-V_i}{\phi},\qquad b=\frac{W+(1-\kappa)V_i}{\phi}.$$

Multiply (12) by $d-x$ and integrate over the slab, treating the left side by parts:

$$Q_i-\rho(0)\,d=\frac1\phi\int_0^d(d-x)\,\rho E\,dx .$$

The weight $(d-x)\rho$ is non-negative and has the integral $Q_id(1-u)$. The bounds on $E$ therefore give

$$a\,(1-u)\;\le\;1-\frac{\rho(0)\,d}{Q_i}\;\le\;b\,(1-u).$$

It remains to bound $\rho(0)$, which is non-negative. Equation (12) implies $d\rho/dx\ge a\rho/d$, so $\rho(x)\ge\rho(0)\,e^{ax/d}$. Integration gives $Q_i\ge\rho(0)\,d\,(e^a-1)/a$. Combining these inequalities,

$$\frac1b\left(1-\frac{a}{e^a-1}\right)\;\le\;1-u\;\le\;\frac1a . \tag{13}$$

For ions that started at the control gate, the stationary loss is $uV_i$. It falls short of $Q_i/C_i$ by a fraction of at most $\phi/(W-V_i)$, which vanishes in the drift limit.

### 7. Numbers for the sodium-contaminated oxide

The given thickness is 20 nm and the given density of Na⁺ ions is 10¹¹ cm⁻², with $u_0=0$. For the model cell, assume a relative permittivity of 3.9, a coupling ratio of 0.6, a programmed shift $V_P$ of 3 V, and storage at 400 K with the control gate grounded. The results belong to this model.

| Quantity | Value |
|---|---|
| Ionic charge $Q_i=qN$ | 16.0 nC/cm² |
| Interpoly capacitance $C_i=\varepsilon/d$ | 173 nF/cm² |
| Loss for a complete crossing, $V_i$ | 92.8 mV |
| Driving voltage $W=\kappa V_P$ | 1.80 V |
| Thermal voltage $\phi$ | 34.5 mV |
| Lower field bound $a$ | 49.5 |
| Upper field bound $b$ | 53.3 |

The driving voltage exceeds $V_i$, so condition (9) holds. By (13), the stationary centroid falls short of the floating gate by between 1.88 % and 2.02 % of the thickness. The stationary loss therefore lies between 90.92 mV and 91.05 mV.

In the drift limit the threshold loss saturates at **92.8 mV**. This is 3.09 % of the programmed shift, while all 3.23 × 10¹² stored electrons per cm² remain on the floating gate.